Counting nuclei from a current transient: the clock must start with growth

THE TASK

A metal seed film on a wafer receives tin from an acid sulfate bath. At t = 0 the potential steps to a value at which tin deposits under diffusion control. How do the nuclei form, and how many exist at t = 0.40 s, when a nucleation pulse is to end?

The film and bath are a model system. Assumed values are a tin(II) concentration c = 50 mol/m³, a diffusion coefficient D = 6 × 10⁻⁶ cm²/s and a molar volume of the deposit Vm = 16 cm³/mol. Each ion takes z = 2 electrons. Cathodic current densities i count as positive, and F is the Faraday constant.

The record is synthetic. It is computed for nuclei that all appear together at an assumed onset t0 = 0.30 s, with no current before. The attempt below is not told this. It sees a maximum im = 13.5 mA/cm² at tm = 0.80 s.

Let s be the time since growth began and sm its value at the maximum. Two laws, derived further down, are to be compared.

Instantaneous (all nuclei at once):
(i/im)² = 1.9543 (sm/s) [1 − exp(−1.2564 s/sm)]²
im² sm = 0.1629 (zFc)² D

Progressive (nuclei appear at a constant rate J per unit of free area):
(i/im)² = 1.2254 (sm/s) [1 − exp(−2.3367 (s/sm)²)]²
im² sm = 0.2598 (zFc)² D

THE ATTEMPT (WRONG)

Step 1. Set s = t and sm = tm.

Step 2. Discard all readings before 0.50 s as double-layer charging. Compare (i/im)² for the remaining readings with both laws.

t (s) | i (mA/cm²) | record | progressive | instantaneous
0.50 | 11.78 | 0.762 | 0.703 | 0.925
1.60 | 11.25 | 0.695 | 0.613 | 0.825
2.40 | 9.15 | 0.461 | 0.408 | 0.622
4.00 | 6.93 | 0.264 | 0.245 | 0.389

In every row the record lies nearer to the progressive law.

Step 3. Check the maximum: im² tm/[(zFc)² D] = 0.2606. This is within 1 percent of the progressive constant, so the attempt takes the mechanism as confirmed.

Step 4. With k = √(8πcVm), the progressive law gives
J = 3 Ym/(2πkD tm²) = 2.05 × 10⁶ cm⁻² s⁻¹, where Ym = 2.3367.
Nuclei form on the area outside the diffusion zones, a fraction exp[−Ym (t/tm)²]. Integrating J times this fraction from 0 to 0.40 s gives 6.84 × 10⁵ nuclei per cm².

Wrong answer: progressive nucleation, with 6.84 × 10⁵ cm⁻² at the end of the pulse and more to come.

THE SYMPTOM

Restore a discarded reading. At t = 0.30 s the attempt's progressive law demands 6.83 mA/cm², while the record shows zero.

The tail gives a second sign. At long times the square bracket in either law tends to 1, and the current becomes that of planar diffusion:

1/i² = πs/[(zFc)² D]

A plot of 1/i² against t is then a straight line that reaches zero where s = 0. If Step 1 were right, that point would be t = 0. The record reads 6.93 mA/cm² at 4.00 s and 5.59 mA/cm² at 6.00 s. The line through these two points reaches zero at t = 0.298 s.

THE FAULTY LINE

Step 1 is at fault. The clock of the laws starts with growth, whereas the attempt starts it with the potential step. The mended line is

s = t − t0, sm = tm − t0

Step 2 hid the fault by removing the readings that show the delay.

THE MENDED DERIVATION

Premises: until t0 nothing grows and the concentration is c everywhere. Afterwards the concentration at each growing surface is zero. The solution is unstirred, excess acid suppresses migration of tin ions, and all current deposits tin. Nuclei are hemispheres at random positions.

1. One nucleus. With quasi-steady diffusion, the flux to a hemisphere of radius r is Dc/r. Hence dr/dt = VmDc/r, so r = √(2DcVm s). The current into the nucleus is 2πr² · zFDc/r = 2πzFDcr.

2. Its diffusion zone. Replace the nucleus by a flat disc that receives the same current at the planar flux, with current density zFc√[D/(πs)]. Equating the currents gives a disc area πkDs, with k = √(8πcVm).

3. Overlap. Let X be the summed disc area per unit electrode area, overlaps counted repeatedly. For random positions, Avrami's theorem gives the covered fraction 1 − exp(−X). The model therefore sets

i = zFc √[D/(πs)] [1 − exp(−X)]

4. Instantaneous case. With N0 nuclei per unit area, X = πN0kDs. Setting di/ds = 0 gives exp(X) = 1 + 2X, whose positive root is Xm = 1.2564.

5. Progressive case. Sum the single-nucleus currents over all ages from 0 to s at the rate J, and divide by the planar current density at s. This gives X = (2/3)πJkDs². Now di/ds = 0 gives exp(X) = 1 + 4X, with positive root Ym = 2.3367.

6. Reduction. Dividing i² by im² gives the two laws, with prefactors 1/[1 − exp(−Xm)]² and 1/[1 − exp(−Ym)]². At the maximum, im² sm/[(zFc)² D] equals [1 − exp(−Xm)]²/π or [1 − exp(−Ym)]²/π.

Now apply the laws with the right clock. The tail gave the onset as 0.30 s to two decimals, so sm = 0.50 s. The maximum gives

im² sm/[(zFc)² D] = 0.1629

which is the instantaneous constant. At t = 0.50 s the record has (i/im)² = 0.762. The instantaneous law gives 0.762 and the progressive law 0.298. The nuclei formed together, and their number is

N0 = Xm/(πkD sm) = 9.40 × 10⁵ cm⁻²

All of them exist from t0 onward, hence also at 0.40 s.

WHY THE WRONG CHECK PASSED

Let δ = t0/tm. Counting from the step multiplies im² sm by 1/(1 − δ). An instantaneous record then shows the progressive constant when

1 − δ = 0.1629/0.2598, or δ = 0.373

The reduced tail agrees at the same δ. For large t/tm the delayed instantaneous law tends to 1.9543(1 − δ)(tm/t), which then equals the progressive tail 1.2254(tm/t). In this record δ = 0.375. A known D therefore cannot expose the slip through the maximum alone; the onset must be read from the record.

THE SIZE OF THE ERROR

In this model of tin on a seed film:

• The product im² sm is too large by 60 percent.
• The nucleus count at 0.40 s is 6.84 × 10⁵ cm⁻² instead of 9.40 × 10⁵ cm⁻², too low by 27 percent.
• The nucleation rate on free area after the onset is given as 2.05 × 10⁶ cm⁻² s⁻¹ instead of zero.

For given t0, tm and tp, the relative error of the count does not depend on c, D or Vm. With tp the end of the pulse, dividing the two expressions gives

N(wrong)/N0 = (3/4) [√(πYm)/Xm] (1 − δ) erf(√Ym tp/tm) = 0.728

Extending the pulse to collect the nuclei that the wrong answer still expects would add none, because in this model all of them were present at t0.